# Two derivations of the volume element in Hylleraas coordinates: a program that tests the result

```python
"""
Result under test: for two electrons around a fixed nucleus, with
    s = r1 + r2,  t = r1 - r2,  u = r12   (lengths in bohr),
the integral of f(s,t,u) over all positions of both electrons equals
    pi^2 * integral of u (s^2 - t^2) f  over  0<=s<inf, 0<=u<=s, -u<=t<=u.
r1, r2: distances from the nucleus; r12: distance between the electrons.
alpha, beta, gamma: angles orienting the triangle nucleus-electron-electron.
theta: angle between the two position vectors.
zeta: exponent of the example wave function exp(-zeta*s), in 1/bohr.
"""
import numpy as np
import sympy as sp
from scipy import constants
from scipy.integrate import dblquad, tplquad

rng = np.random.default_rng(12345)


# ---------- local volume factor from the full 6 x 6 Jacobian ----------
def rot_z(a):
    c, d = np.cos(a), np.sin(a)
    return np.array([[c, -d, 0], [d, c, 0], [0, 0, 1]])


def rot_y(a):
    c, d = np.cos(a), np.sin(a)
    return np.array([[c, 0, d], [0, 1, 0], [-d, 0, c]])


def cartesian(q):
    s, t, u, alpha, beta, gamma = q
    r1, r2 = (s + t) / 2, (s - t) / 2
    cos_th = (r1**2 + r2**2 - u**2) / (2 * r1 * r2)
    sin_th = np.sqrt(1 - cos_th**2)
    rotation = rot_z(alpha) @ rot_y(beta) @ rot_z(gamma)
    first = rotation @ np.array([0, 0, r1])
    second = rotation @ np.array([r2 * sin_th, 0, r2 * cos_th])
    return np.concatenate([first, second])


step = 1e-5
worst_jacobian = 0.0
for _ in range(200):
    s0 = rng.uniform(1, 3)
    u0 = s0 * rng.uniform(0.2, 0.9)
    t0 = u0 * rng.uniform(-0.9, 0.9)
    q0 = np.array([s0, t0, u0, rng.uniform(0, 6), rng.uniform(0.3, 2.8),
                   rng.uniform(0, 6)])
    columns = []
    for shift in step * np.eye(6):
        columns.append((cartesian(q0 + shift) - cartesian(q0 - shift))
                       / (2 * step))
    measured = abs(np.linalg.det(np.array(columns).T))
    derived = u0 * (s0**2 - t0**2) * np.sin(q0[4]) / 8
    worst_jacobian = max(worst_jacobian, abs(measured / derived - 1))
# finite-difference error is the only reason for this tolerance
assert worst_jacobian < 1e-5

# ---------- limits, in both directions ----------
n_points = 100000
pos1 = rng.normal(size=(n_points, 3))
pos2 = rng.normal(size=(n_points, 3))
d1, d2 = np.linalg.norm(pos1, axis=1), np.linalg.norm(pos2, axis=1)
d12 = np.linalg.norm(pos1 - pos2, axis=1)
assert np.all(np.abs(d1 - d2) <= d12 + 1e-12)
assert np.all(d12 <= d1 + d2 + 1e-12)

s_try = rng.uniform(0.1, 3, n_points)
t_try = s_try * rng.uniform(-0.999, 0.999, n_points)
u_try = rng.uniform(0, 4, n_points)
a_try, b_try = (s_try + t_try) / 2, (s_try - t_try) / 2
cos_try = (a_try**2 + b_try**2 - u_try**2) / (2 * a_try * b_try)
triangle_exists = np.abs(cos_try) <= 1
inside_limits = (np.abs(t_try) <= u_try) & (u_try <= s_try)
assert np.array_equal(triangle_exists, inside_limits)

# ---------- volume of the region r1 + r2 <= S, two orders of limits ----------
s, u, S, zeta, x, y = sp.symbols("s u S zeta x y", positive=True)
t = sp.symbols("t", real=True)


def integrate_t_u(f):
    """Integral over t and u at fixed s, including the volume factor."""
    inner = sp.integrate(sp.expand(u * (s**2 - t**2) * f), (t, -u, u))
    return sp.expand(sp.pi**2 * sp.integrate(sp.expand(inner), (u, 0, s)))


shell = integrate_t_u(sp.Integer(1))
volume_new = sp.integrate(shell, (s, 0, S))
radial_inner = sp.integrate(x**2 * y**2, (y, 0, S - x))
volume_old = 16 * sp.pi**2 * sp.integrate(sp.expand(radial_inner), (x, 0, S))
assert sp.simplify(volume_new - volume_old) == 0
assert sp.simplify(volume_new - 4 * sp.pi**2 * S**6 / 45) == 0
u_first = (s**2 - t**2) * (s**2 - t**2) / 2  # u integrated from |t| to s
other_order = sp.pi**2 * sp.integrate(sp.expand(u_first), (t, -s, s))
assert sp.simplify(other_order - shell) == 0

# ---------- Gaussian containing r1, r2 and r12 ----------
ga, gb, gc = 0.7, 1.3, 0.4
nodes, weights = np.polynomial.legendre.leggauss(60)
s_max = 12.0
s_n, s_w = s_max * (nodes + 1) / 2, s_max * weights / 2
x_n, x_w = (nodes + 1) / 2, weights / 2


def hylleraas_quadrature(f, half=False):
    y_n, y_w = (x_n, x_w) if half else (nodes, weights)
    sg, xg, yg = np.meshgrid(s_n, x_n, y_n, indexing="ij")
    wg = s_w[:, None, None] * x_w[None, :, None] * y_w[None, None, :]
    ug = sg * xg
    tg = ug * yg
    factor = np.pi**2 * ug * (sg**2 - tg**2) * sg * ug
    return np.sum(wg * factor * f(sg, tg, ug))


def gaussian(s_, t_, u_):
    return np.exp(-ga * (s_ + t_)**2 / 4 - gb * (s_ - t_)**2 / 4
                  - gc * u_**2)


def dot_third(s_, t_, u_):
    """Rotational average of z1*z2, times the Gaussian."""
    return ((s_**2 + t_**2) / 2 - u_**2) / 6 * gaussian(s_, t_, u_)


form = np.array([[ga + gc, -gc], [-gc, gb + gc]])
gauss_exact = np.pi**3 / np.sqrt(np.linalg.det(np.kron(form, np.eye(3))))
gauss_full = hylleraas_quadrature(gaussian)
gauss_half = 2 * hylleraas_quadrature(gaussian, half=True)
assert abs(gauss_full / gauss_exact - 1) < 1e-9
assert abs(gauss_half / gauss_exact - 1) > 0.01
zz_exact = np.linalg.inv(form)[0, 1] / 2
zz_new = hylleraas_quadrature(dot_third) / gauss_full
assert abs(zz_new - zz_exact) < 1e-9


def even_gaussian(s_, t_, u_):
    return np.exp(-(s_**2 + t_**2) / 2 - gc * u_**2)


even_full = hylleraas_quadrature(even_gaussian)
even_half = 2 * hylleraas_quadrature(even_gaussian, half=True)
assert abs(even_half / even_full - 1) < 1e-9


# ---------- worked example: exp(-zeta*s) ----------
def integral_with_density(f):
    reduced = integrate_t_u(f)
    return sp.simplify(sp.integrate(reduced * sp.exp(-2 * zeta * s),
                                    (s, 0, sp.oo)))


norm = integral_with_density(sp.Integer(1))
mean_inv_u = sp.simplify(integral_with_density(1 / u) / norm)
mean_u = sp.simplify(integral_with_density(u) / norm)
mean_t2 = sp.simplify(integral_with_density(t**2) / norm)
assert sp.simplify(norm - sp.pi**2 / zeta**6) == 0
assert sp.simplify(mean_inv_u - 5 * zeta / 8) == 0
assert sp.simplify(mean_u - 35 / (16 * zeta)) == 0
assert sp.simplify(mean_t2 - 3 / (2 * zeta**2)) == 0

z = 2.0
norm_v, inv_u_v, u_v, t2_v = [float(e.subs(zeta, 2)) for e in
                              (norm, mean_inv_u, mean_u, mean_t2)]
# norm from the product of two separate one-electron integrals
one_electron = sp.integrate(4 * sp.pi * x**2 * sp.exp(-4 * x), (x, 0, sp.oo))
assert abs(norm_v / float(one_electron**2) - 1) < 1e-12


def radial(r):
    return 4 * z**3 * r**2 * np.exp(-2 * z * r)


# repulsion of spherical shells: 1/r_larger, both orderings equal
shell_repulsion = 2 * dblquad(lambda b, a: radial(a) * radial(b) / a,
                              0, 12, 0, lambda a: a)[0]
assert abs(shell_repulsion - inv_u_v) < 1e-7

# partial region: u < 1 bohr and t > 0.2 bohr
u_cut, t_cut = 1.0, 0.2
region = tplquad(lambda s_, u_, t_: np.pi**2 * u_ * (s_**2 - t_**2)
                 * np.exp(-2 * z * s_) / norm_v,
                 t_cut, u_cut, lambda t_: t_, u_cut,
                 lambda t_, u_: u_, 12.0, epsabs=1e-7, epsrel=1e-7)[0]

# random Cartesian positions distributed as the squared wave function
n_mc = 400000


def sample_positions():
    direction = rng.normal(size=(n_mc, 3))
    direction /= np.linalg.norm(direction, axis=1)[:, None]
    return direction * rng.gamma(3, 1 / (2 * z), n_mc)[:, None]


p1, p2 = sample_positions(), sample_positions()
u_mc = np.linalg.norm(p1 - p2, axis=1)
t_mc = np.linalg.norm(p1, axis=1) - np.linalg.norm(p2, axis=1)
samples = {
    "<1/u> (hartree)": (1 / u_mc, inv_u_v),
    "<u> (bohr)": (u_mc, u_v),
    "<t^2> (bohr^2)": (t_mc**2, t2_v),
    "P(region)": (((u_mc < u_cut) & (t_mc > t_cut)).astype(float), region),
}
mc_lines = []
for label, (values, expected) in samples.items():
    mean, error = values.mean(), values.std() / np.sqrt(n_mc)
    assert abs(mean - expected) < 5 * error
    mc_lines.append(f"sampled {label}: {mean:.4f} +/- {error:.4f}")

hartree_ev = constants.physical_constants["Hartree energy in eV"][0]
bohr_angstrom = constants.physical_constants["Bohr radius"][0] * 1e10

print(f"Jacobian, largest relative deviation: {worst_jacobian:.1e}")
print(f"limit test, trial triples: {n_points}")
print(f"limit test, triples forming a triangle: {triangle_exists.sum()}")
print("integral over t and u at fixed s:", shell)
print("volume of r1+r2<=S:", volume_new)
print(f"Gaussian exponents a, b, c (1/bohr^2): {ga}, {gb}, {gc}")
print(f"Gaussian, determinant formula (bohr^6): {gauss_exact:.6f}")
print(f"Gaussian, full t range (bohr^6): {gauss_full:.6f}")
print(f"Gaussian, doubled half range (bohr^6): {gauss_half:.6f}")
print(f"Gaussian <z1 z2>, matrix inverse (bohr^2): {zz_exact:.6f}")
print(f"Gaussian <z1 z2>, Hylleraas (bohr^2): {zz_new:.6f}")
print(f"zeta (1/bohr): {z}")
print("norm formula:", norm)
print("<1/u> formula:", mean_inv_u)
print("<u> formula:", mean_u)
print("<t^2> formula:", mean_t2)
print(f"norm (bohr^6): {norm_v:.6f}")
print(f"<1/u> (hartree): {inv_u_v:.6f}")
print(f"<1/u> (eV): {inv_u_v * hartree_ev:.4f}")
print(f"<1/u> from shells (hartree): {shell_repulsion:.6f}")
print(f"<u> (bohr): {u_v:.6f}")
print(f"<u> (angstrom): {u_v * bohr_angstrom:.4f}")
print(f"<t^2> (bohr^2): {t2_v:.6f}")
print(f"region: u < {u_cut} bohr, t > {t_cut} bohr")
print(f"P(region), Hylleraas integral: {region:.6f}")
print(f"number of sampled electron pairs: {n_mc}")
for line in mc_lines:
    print(line)
print("verified")
```

Output:

```
Jacobian, largest relative deviation: 4.4e-09
limit test, trial triples: 100000
limit test, triples forming a triangle: 19465
integral over t and u at fixed s: 8*pi**2*s**5/15
volume of r1+r2<=S: 4*pi**2*S**6/45
Gaussian exponents a, b, c (1/bohr^2): 0.7, 1.3, 0.4
Gaussian, determinant formula (bohr^6): 13.866136
Gaussian, full t range (bohr^6): 13.866136
Gaussian, doubled half range (bohr^6): 17.780745
Gaussian <z1 z2>, matrix inverse (bohr^2): 0.116959
Gaussian <z1 z2>, Hylleraas (bohr^2): 0.116959
zeta (1/bohr): 2.0
norm formula: pi**2/zeta**6
<1/u> formula: 5*zeta/8
<u> formula: 35/(16*zeta)
<t^2> formula: 3/(2*zeta**2)
norm (bohr^6): 0.154213
<1/u> (hartree): 1.250000
<1/u> (eV): 34.0142
<1/u> from shells (hartree): 1.250000
<u> (bohr): 1.093750
<u> (angstrom): 0.5788
<t^2> (bohr^2): 0.375000
region: u < 1.0 bohr, t > 0.2 bohr
P(region), Hylleraas integral: 0.148064
number of sampled electron pairs: 400000
sampled <1/u> (hartree): 1.2513 +/- 0.0017
sampled <u> (bohr): 1.0940 +/- 0.0009
sampled <t^2> (bohr^2): 0.3773 +/- 0.0010
sampled P(region): 0.1472 +/- 0.0006
verified
```
